# Schottky Admittance with Traps: Discrete Current Conservation and Its Errors

## One current, carried by conduction and displacement

A reverse-biased Schottky contact is driven by a small voltage at 100 Hz. Consider the part of the conduction current that is in phase with the total alternating current. At a depth of 149 nm its share of the total is zero to five decimals, at 348.8 nm it is 0.10434, and at 900.5 nm it is 0.99997. Yet the total current is the same through all mesh faces to a relative $6\times10^{-13}$. Two things need explaining: why the sum is constant on a mesh of finite spacing, and where the share 0.10434 comes from. The first is an algebraic property of the discretization; the second is physics.

## Equations and signs

The metal is at $x=0$ and an ohmic contact at $x=L$. Positive current flows from metal to semiconductor, and $V$ is the metal voltage, so forward bias is positive. The model is one-dimensional, with Boltzmann electrons of constant mobility, no holes, and one acceptor trap level. A filled trap has charge $-q$. With $V_T=kT/q$, let $\psi$ be the potential divided by $V_T$ and write

$$n=n_b e^{\psi-\phi},$$

where $n_b$ is the neutral bulk density and $\phi$ measures the departure of the electron quasi-Fermi level from its bulk value. The equations are

$$\frac{\partial D}{\partial x}=q(N_D-n-N_tf),\qquad D=-\varepsilon V_T\frac{\partial\psi}{\partial x},$$

$$\frac{\partial n}{\partial t}=\frac1q\frac{\partial J}{\partial x}-N_tR,\qquad \frac{\partial f}{\partial t}=R=c[n(1-f)-n_1f].$$

Here $f$ is the trap occupancy, $c$ the capture coefficient, $n_1$ the electron density at which the traps are half full in a steady state, and $e=cn_1$ the emission rate.

Integrate the first two equations over a cell of width $v_i$, reaching halfway to each neighbour. With $\Delta$ denoting right face minus left face,

$$\Delta D=qv_i(N_D-n_i-N_tf_i),\qquad v_i\dot n_i=\frac{\Delta J}{q}-v_iN_tR_i,\qquad \dot f_i=R_i.$$

**The face flux.** Drift plus diffusion is

$$J=qD_n(n'-n\psi')=-qD_nn\phi'=qD_nn_be^{\psi}\frac{d}{dx}e^{-\phi}.$$

Take $J$ constant and $\psi$ linear between nodes $i$ and $i+1$, a distance $h$ apart. Dividing by $e^\psi$ and integrating gives

$$J\int e^{-\psi}dx=qD_nn_b(e^{-\phi_{i+1}}-e^{-\phi_i}).$$

With $z=\psi_i-\psi_{i+1}$ and $B(z)=z/(e^z-1)$, the integral is $he^{-\psi_i}(e^z-1)/z=he^{-\psi_i}/B(z)$. Therefore

$$J=\frac{qD_n}{h}n_iB(z)\left(e^{a}-1\right),\qquad a=\phi_i-\phi_{i+1}.$$

This is the Scharfetter–Gummel flux, written so that it is exactly zero when the quasi-Fermi level is flat.

**The boundaries.** At the metal, thermionic emission gives $J_c=qv_R(n_0-n_{0,\rm eq})$: electrons leaving the semiconductor move toward $-x$ and carry positive current. The potential is fixed at $\psi_0=(V-V_{bi})/V_T$, with $V_{bi}=V_T\ln(n_b/n_{0,\rm eq})$. Since Poisson's equation is not solved at that node, Gauss's law on its half-cell $v_0$ defines the metal surface charge:

$$D_0=D_{1/2}-qv_0(N_D-n_0-N_tf_0).$$

At $x=L$, $\psi=\phi=0$ and $f$ has its bulk value.

## Operating point

In a steady state $R=0$, hence $f=n/(n+n_1)$ and $J$ is constant. Let $r_k=h_k/[qD_nn_be^{\psi_k}B(z_k)]$ and let $\mathcal R$ be the sum of all $r_k$. Adding the flux relations from node $i$ to the far end gives

$$e^{-\phi_i}=1-J\sum_{k\ge i}r_k .$$

At the metal, with $K=qv_Rn_{0,\rm eq}$, the emission law reads $J=K(e^{V/V_T}e^{-\phi_0}-1)$. Substituting $e^{-\phi_0}=1-J\mathcal R$ and collecting $J$,

$$J=\frac{K(e^{V/V_T}-1)}{1+K\mathcal R e^{V/V_T}}.$$

For given $\psi$ this determines $\phi$ without iteration. One alternates it with a Newton solution of Poisson's equation, then applies Newton's method to all equations together.

## Linearization and the current identity

Let perturbations vary as $e^{st}$, with $s=i\omega$ for a steady sine. From the definition of $n$, $\tilde n=n(\tilde\psi-\tilde\phi)$. Differentiating the flux, whose prefactor contains both $n_i$ and $B(z)$,

$$\tilde J=J\left[\tilde\psi_i-\tilde\phi_i+\frac{B'(z)}{B(z)}(\tilde\psi_i-\tilde\psi_{i+1})\right]+\frac{qD_n}{h}n_iB(z)e^a(\tilde\phi_i-\tilde\phi_{i+1}).$$

The capture rate gives $\tilde R=c(1-f)\tilde n-c(n+n_1)\tilde f$. The drive is $\tilde\psi_0=1/V_T$ per volt; the far-end perturbations vanish. With three unknowns per node this is a banded system $(A+sM)\tilde u=b$, where $A$ is the static Jacobian and $M$ holds the storage terms.

A computed solution leaves small residuals. Define them by

$$\rho_P=\Delta\tilde D+qv(\tilde n+N_t\tilde f),$$
$$\rho_n=sv\tilde n-\Delta\tilde J/q+vN_t\tilde R,\qquad \rho_t=s\tilde f-\tilde R.$$

Solve the first for $\Delta\tilde D$ and multiply by $s$; solve the second for $\Delta\tilde J$; add:

$$\Delta(\tilde J+s\tilde D)=s\rho_P-sqv\tilde n-sqvN_t\tilde f+sqv\tilde n+qvN_t\tilde R-q\rho_n.$$

The electron storage terms cancel, and the trap terms combine into $\rho_t$:

$$\boxed{\Delta(\tilde J+s\tilde D)=s\rho_P-q\rho_n-qvN_t\rho_t.}$$

With zero residuals the total current is equal at all faces, including the metal surface, whatever the mesh spacing. Its value per volt is the admittance per area, $Y=G+i\omega C$. The cancellation requires that $v$, $\tilde n$, $\tilde f$ and $\tilde R$ be the same wherever they appear in the three balances. The boxed equation also limits what the identity can prove: a constant current shows that consistent equations were solved accurately, not that the mesh resolves the device.

A deliberate fault shows what the identity does detect. If trap exchange is left out of the continuity row alone, the term $qvN_t\tilde R$ is missing and each cell contributes $-sqvN_t\tilde f$. At $\omega=e$ in the example below, the face currents then differ by up to 0.0876 of the metal current, and the difference between the two ends equals the sum of these terms.

## Worked example

The contact resembles PtSi on n-type silicon at 300 K: barrier 0.85 eV, $N_D=10^{16}$ cm$^{-3}$, mobility 1200 cm$^2$/Vs, $\varepsilon=11.7\varepsilon_0=1.036\times10^{-12}$ F/cm. The effective density of states is taken as $N_C=2.8\times10^{19}$ cm$^{-3}$, so $n_{0,\rm eq}=N_Ce^{-0.85/V_T}$ with $V_T=25.852$ mV. The emission velocity is $v_R=A^*T^2/(qN_C)=2.247\times10^6$ cm/s, where $A^*$ is the Richardson constant given below. The model trap has $N_t=10^{15}$ cm$^{-3}$ and lies 0.45 eV below the conduction band, so $n_1=N_Ce^{-0.45/V_T}=7.718\times10^{11}$ cm$^{-3}$. A cross-section of $10^{-15}$ cm$^2$ and a thermal speed of $2\times10^7$ cm/s give $c=2\times10^{-8}$ cm$^3$/s, so

$$e=cn_1=(2\times10^{-8})(7.718\times10^{11})=1.544\times10^4\ {\rm s^{-1}}.$$

The bias is $-1$ V, the length 1000 nm, and the mesh has 240 cells of 2.92 to 5.42 nm.

### The share 0.10434

At 100 Hz the traps nearly follow the voltage. Where the electron quasi-Fermi level is flat, the charge density $\rho$ depends on $\psi$ alone, and Poisson's equation has no explicit dependence on $x$. Since the bulk condition is fixed, changing $V$ shifts the whole profile rigidly by some distance $\delta$. Then $\tilde D=(dD/dx)\delta=\rho(x)\delta$. Near the metal $n$ and $f$ are negligible, so $\rho=qN_D$ there and displacement carries the whole current. Elsewhere

$$\frac{\tilde J}{\tilde J+s\tilde D}=1-\frac{\rho(x)}{qN_D}=\frac{n+N_tf}{N_D}.$$

To evaluate this, we need the potential near the depletion edge. On its bulk side the traps are full and the fixed charge is $N=N_D-N_t$. For a band bending $UV_T$ measured from the bulk, $\rho=qN(1-e^{-U})$. If $F$ is the field magnitude, multiplying Poisson's equation by $F$ gives $d(F^2/2)/d(UV_T)=\rho/\varepsilon$, and

$$F^2=\frac{2qNV_T}{\varepsilon}(U-1+e^{-U}).$$

For $U\gg1$ this is the field at distance $d$ from a sharp edge, $F=qNd/\varepsilon$, with $UV_T=V_T+qNd^2/2\varepsilon$. The extra $V_T$ is the effect of the electron tail.

The trap level crosses the quasi-Fermi level where $n=n_1$, at a bending of $V_T\ln(n_b/n_1)=0.2421$ V. Subtracting $V_T$ leaves $\varphi_1=0.2162$ V, so the crossing lies at

$$\lambda=\sqrt{\frac{2\varepsilon\varphi_1}{q(N_D-N_t)}}=176.3\ {\rm nm}$$

from the edge. Nearer the metal the traps are empty. Integrating $x\rho/\varepsilon$ over the depletion layer of width $W$ gives

$$V_{bi}-V-V_T=\frac{q}{2\varepsilon}\left[(N_D-N_t)W^2+N_t(W-\lambda)^2\right].$$

With $V_{bi}=0.6421$ V the positive root is $W=471.7$ nm.

The face at 348.8 nm is 122.9 nm from the edge. Its bending is $0.0259+0.2162(122.9/176.3)^2=0.131$ V, so $U=5.07$. This gives $n/N_D=0.0057$ and $f=0.987$, and the predicted share is $0.0057+0.0987=0.104$, as computed. Most of this current is electrons travelling through the face to fill and empty traps nearer the metal; the rest belongs to the free-electron tail.

### Frequency dependence

At higher frequency the traps lag. The trap row gives

$$\tilde f=\frac{c(1-f)\tilde n}{s+c(n+n_1)}.$$

In the unperturbed state $n(1-f)=n_1f$, hence $c(n+n_1)=e/(1-f)$ and $c(1-f)\tilde n=ef\,\tilde n/n$. With a flat quasi-Fermi level $\tilde n/n=\tilde\psi$, so

$$\tilde f=\frac{f(1-f)\tilde\psi}{1+s(1-f)/e}.$$

Integrate across the crossing, treating $\tilde\psi$ and $F$ as constant there. Since $df=f(1-f)d\psi$ and $d\psi=(F/V_T)dx$,

$$\int\tilde f\,dx=\frac{V_T\tilde\psi}{F}g,\qquad g=\int_0^1\frac{df}{1+s(1-f)/e}=\frac{\ln(1+s/e)}{s/e}.$$

Let the drive add electron charge $-\sigma$ at the edge and $-\sigma_t$ at the crossing. The displacement between them is $\sigma$, so $V_T\tilde\psi=\sigma\lambda/\varepsilon$ at the crossing. With $F=q(N_D-N_t)\lambda/\varepsilon$,

$$\sigma_t=qN_tg\frac{\sigma\lambda/\varepsilon}{F}=\sigma gS,\qquad S=\frac{N_t}{N_D-N_t}=0.1111.$$

The metal charge is $\sigma(1+gS)$ and the voltage is $[\sigma W+\sigma gS(W-\lambda)]/\varepsilon$. Dividing,

$$Y\approx\frac{s\varepsilon}{W-\lambda gS/(1+gS)}.$$

When $g\to0$, the capacitance is $\varepsilon/W=21.96$ nF/cm$^2$. When $g\to1$, $S/(1+S)=N_t/N_D$ and it is $\varepsilon/(W-17.6\ {\rm nm})=22.81$ nF/cm$^2$. The full calculation gives 21.968 at 1 MHz and 22.812 at 100 Hz.

The loss $G/\omega$ is a sharper test. Its computed peak is 0.347 nF/cm$^2$ at 4928 Hz; the formula gives 0.340 nF/cm$^2$ at 5275 Hz. Away from the peak the formula is too low by 10% at 100 Hz, relative to the computed value, and too high by 24% at 1 MHz.

The high-frequency excess comes from treating the crossing as thin. For $\omega\gg e$,

$$-{\rm Im}\,g=\int_0^1\frac{(\omega/e)(1-f)}{1+(\omega/e)^2(1-f)^2}\,df$$

receives nearly equal contributions from equal intervals of $\ln(1-f)$, down to $1-f\approx e/\omega$. These traps extend toward the bulk over a potential range $V_T\ln(\omega/e)$, which is 0.155 V at 1 MHz. The ratio $\tilde\psi/F$ does not depend on distance from the edge, but at fixed metal charge a trapped charge $-\sigma_t$ at distance $d$ from the edge lowers the voltage by $\sigma_td/\varepsilon$. This is proportional to the distance, which varies as the square root of bending minus $V_T$. With $p=0.155/0.216=0.718$, the mean distance relative to $\lambda$ is

$$\int_0^1\sqrt{1-pt}\,dt=\frac{1-(1-p)^{3/2}}{3p/2}=0.79.$$

The computed loss is 0.01082/0.01345 = 0.80 of the thin-crossing value. At low frequency the weight $1-f$ favours traps nearer the metal, where the distance is larger, so the error has the opposite sign.

At 100 Hz the static leakage, which the formula omits, adds to this error. The sum $\mathcal R$ is dominated by a layer of thickness $V_T/F$ at the metal, which gives $K\mathcal Re^{V/V_T}\approx v_R/(\mu F)=0.027$ for mobility $\mu$ and $F=7.0\times10^4$ V/cm. In reverse bias $J\approx-K/(1+v_R/\mu F)$, with $K=5.3\times10^{-8}$ A/cm$^2$. Since $F$ varies roughly as $(V_{bi}-V)^{1/2}$, the slope of $J$ is about $K(0.027)/(2\times1.642)=4\times10^{-10}$ S/cm$^2$, or 4% of the computed conductance at 100 Hz.

## Separating the errors

**Rounding.** At 100 Hz the current per volt is $\omega C=1.4\times10^{-5}$ A/cm$^2$. Near the depletion edge, with $h$ about 5 nm, the separate drift and diffusion terms have the scale $qD_nn_b/h\approx9\times10^4$ A/cm$^2$. If $\tilde n/n$ is of order one, a relative rounding of $10^{-16}$ in density perturbations would disturb the current by about $10^{-11}$ A/cm$^2$, or $10^{-6}$ of the total. Errors accumulated in solving for the densities can make the disturbance about ten times larger. The quasi-Fermi form avoids subtracting these large terms. With row scaling and one step of iterative refinement in the linear solve, the relative face spread is at most $1.0\times10^{-12}$ at six frequencies from 100 Hz to 1 MHz. The refinement matters: without it, a general sparse solver can leave a spread of several $10^{-5}$ in this form too.

**Mesh.** At $\omega=e$, the admittances on 120, 240 and 480 cells have successive differences in the ratio 4.002, as expected for an error proportional to $h^2$. The last difference is $4.3\times10^{-6}$ of $|Y|$. Extrapolation multiplies it by $4/3$, so the 240-cell error is about $6\times10^{-6}$ of $|Y|$. Conductance is a small part of $|Y|$, about 1.4% at 3 kHz. If the whole error fell on it, its relative error would be about $4\times10^{-4}$. The conduction share 0.10434 at 100 Hz changes by about $2\times10^{-5}$ on a much finer mesh, so its last digit is not converged.

**Linearization and time stepping.** The nonlinear equations were integrated by backward Euler with a 1 mV sine at $\omega=e$ and 100 steps per period. For a signal $e^{i\omega t}$, the backward difference is multiplication by

$$s_\Delta=\frac{1-e^{-i\omega\Delta t}}{\Delta t}\approx i\omega+\frac{\omega^2\Delta t}{2}.$$

The transient result must therefore be compared with $Y(s_\Delta)$. On 240 cells both are $15.424+348.901i$ μS/cm$^2$, with a relative difference of $3\times10^{-8}$; on a much finer mesh the imaginary part is 348.903. The real part is not the device conductance. The time step adds about $(\omega\Delta t/2)\omega C=0.0314\times349=11$ μS/cm$^2$, more than twice the true conductance at $\omega=e$, which is 4.6 μS/cm$^2$. A transient calculation can thus conserve current at every face and still give a badly wrong loss.

**Static limits.** The slope of the static metal charge is 22.8128 nF/cm$^2$, against 22.8123 from the 100 Hz admittance; both rise by 0.0002 on a much finer mesh. At $+0.40$ V conduction dominates: the current is 0.2567 A/cm$^2$, and the 1 kHz conductance of 9.8687 S/cm$^2$ agrees with the static slope (it is 9.8690 on a much finer mesh). It is 0.6% below $J/V_T=9.93$ S/cm$^2$. In the steady-state formula this means that the denominator $1+K\mathcal Re^{V/V_T}$ grows slowly with bias.

## Relation to a real contact

The barrier is a rough value for PtSi on n-type silicon. A trap density of one tenth of the doping is high for device-grade material and was chosen to make the response visible. Omitted effects limit the useful frequency range at both ends.

At high frequency the wafer matters. A 0.5 mm wafer of the same doping adds 0.0289 Ω cm$^2$ in series. To first order this adds $C(\omega RC)$ to $G/\omega$. At 1 MHz, $\omega RC=4.0\times10^{-3}$ and the addition is 0.088 nF/cm$^2$, eight times the trap loss. At the loss peak it is only about 0.1% of the trap loss. In forward bias the wafer matters at low frequency too: at 0.2567 A/cm$^2$ it drops 7.4 mV and lowers the conductance measured at the terminals from 9.87 to about 7.7 S/cm$^2$.

At low frequency, image-force lowering of the barrier adds leakage. The field points toward the metal and is negative in the present convention. A program that takes the square root of the signed value prints "nan", and a hole-charge ratio formed with it is negative, so the magnitude must be used. With 0.0702 MV/cm,

$$\delta\Phi=\sqrt{\frac{qF}{4\pi\varepsilon}}=0.029\ {\rm V}.$$

The unlowered saturation current is $A^*T^2e^{-0.85/V_T}=5.3\times10^{-8}$ A/cm$^2$, with $A^*=112$ A/cm$^2$K$^2$. Because $\delta\Phi\propto F^{1/2}\propto(V_{bi}-V)^{1/4}$, the leakage conductance is

$$5.3\times10^{-8}\,e^{0.029/V_T}\frac{0.029}{4(1.642)V_T}\approx3\times10^{-8}\ {\rm S/cm^2}.$$

This is 0.3% of the trap conductance at the peak, $1.07\times10^{-5}$ S/cm$^2$, but more than twice that at 100 Hz, $1.1\times10^{-8}$ S/cm$^2$.

Two further leakage terms matter at 100 Hz. The same trap can emit holes. With equal capture coefficients and an intrinsic density of $10^{10}$ cm$^{-3}$, the hole emission rate is $e_p=1.7\times10^{-4}e=2.6$ s$^{-1}$. The generation current grows with the depletion width, and its slope is about $qe_pN_t\,dW/dV_r\approx(4.2\times10^{-4})(1.4\times10^{-5})=6\times10^{-9}$ S/cm$^2$, where $V_r=-V$. Tunnelling just below the rounded barrier top adds a slope of order $10^{-8}$ S/cm$^2$, depending on the effective mass. The calculated 100 Hz loss therefore describes the model, not a real contact.

At the loss peak these terms are negligible, and the remaining neglected effects are small. The tunnelling energy $E_{00}$, for an effective mass of $0.26\,m_0$, is 1.06 meV against $kT=25.9$ meV, $n_b/N_C$ is $3.2\times10^{-4}$, and surface holes supply about $5\times10^{-4}$ of the depletion charge. The peak field is well below a rough breakdown field of 0.3 MV/cm. Constant mobility is unrealistic at such fields, but a tenfold reduction changes $Y$ by a relative $7\times10^{-6}$ only, at $\omega=e$ and $-1$ V. At 100 Hz the loss is more sensitive, because the same reduction raises the static leakage slope from $4\times10^{-10}$ to about $3\times10^{-9}$ S/cm$^2$. A uniform reduction does not mimic velocity saturation, although $\mu F=8\times10^7$ cm/s at the metal is far above the saturation velocity of about $10^7$ cm/s. With the local law $\mu/\sqrt{1+(\mu F/v_s)^2}$ and $v_s=10^7$ cm/s, the ratio of $v_R$ to the drift velocity hardly depends on bias and the slope falls to about $4\times10^{-11}$ S/cm$^2$. The forward current is sensitive to the mobility model: at $+0.40$ V it drops from 0.257 to 0.224 A/cm$^2$ with this law and to 0.152 A/cm$^2$ with the uniform tenfold reduction. Temperature matters more: the emission rate changes by 6.5% per kelvin, and the position of the loss peak moves with it.

## Numbers as computed

```
T 300 K; barrier 0.85 eV; trap depth 0.45 eV
donors 1.0e+16, traps 1.0e+15, NC 2.8e+19 cm^-3
mobility 1200 cm2/Vs; Richardson 112 A/cm2K2
cross-section 1e-15 cm2; thermal speed 2e+07 cm/s
length 1000 nm; cells 240; spacing 2.92-5.42 nm
VT 25.852 mV; built-in voltage 0.6421 V
bulk n 9.0001e+15, n1 7.718e+11 cm^-3; thermionic speed 2.247e+06 cm/s
emission rate 1.5436e+04 1/s; EN/(2 pi) 2456.6 Hz
reverse bias -1.0 V; W model 471.73 nm, numerical 471.61 nm
lambda 176.26 nm; S 0.1111
f(Hz), C and G/omega (nF/cm2), model C and G/omega, face spread
1e+02  22.8123  0.01792  22.8125  0.01621  5.9e-13
1e+03  22.7707  0.16006  22.7745  0.15105  5.4e-13
3e+03  22.5798  0.32037  22.5969  0.30864  8.1e-13
1e+04  22.2354  0.30351  22.2591  0.30670  6.8e-13
1e+05  21.9919  0.07387  21.9956  0.08258  1.0e-12
1e+06  21.9679  0.01082  21.9640  0.01345  4.3e-13
largest trap-length error / low-frequency length 0.0351
loss peak: 4928 Hz, 0.34662 nF/cm2
model peak: 5275 Hz, 0.34039 nF/cm2
static charge slope 22.8128 nF/cm2
depth (nm), conduction share of total current at 100 Hz
0.0  0.00000
149.0  0.00000
348.8  0.10434
900.5  0.99997
forward bias 0.4 V: J 0.25667 A/cm2
forward G: ac 9.86868, static slope 9.86869 S/cm2
forward face spread at 1 kHz 9.4e-13
Jacobian error 6.0e-16
time test: 100 steps/period, amplitude 1.0 mV
time Y 15.4244 + i 348.9010 uS/cm2
linear Y 15.4244 + i 348.9010 uS/cm2
time relative error 2.9e-08; face spread 1.1e-09
faulty continuity: face spread 0.0876 at omega=EN
mesh error ratio 4.002; 240 vs 480 cells 4.3e-06
tenfold lower mobility changes Y by 7.0e-06
peak field -0.0702 MV/cm; image lowering nan meV
image-force leakage G nan, trap G at peak 1.07e-05 S/cm2
tunnelling energy E00 1.06 meV; n/NC 3.2e-04
surface hole charge / depletion charge -5.3e-04
hole / electron emission rate 1.7e-04
0.5 mm wafer: resistance 0.0289 ohm cm2
wafer omega*R*C: 2.0e-05 at peak, 4.0e-03 at 1 MHz
emission-rate change 6.47 percent per K
```
